# Late survival of one diffusing acid among random static traps: test program

```python
# RESULT UNDER TEST: a diffusing particle among static, perfectly absorbing,
# Poisson-distributed traps in three dimensions has, at late times,
#   -ln S(t) ~ c3 * rho**(2/5) * (D*t)**(3/5),
#   c3 = (10*pi/3) * (pi/2)**(3/5).
# S: trap-averaged survival; D: diffusion constant; rho: trap density;
# a: capture radius; R: radius of a trap-free ball; W: region swept by a
# sphere of radius a carried along the path. Example lengths are in nm.
import itertools
import numpy as np
from scipy import constants
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import eigsh
from scipy.special import jn_zeros
from scipy.stats import binom

pi = np.pi
rng = np.random.default_rng(12345)
c3 = (10 * pi / 3) * (pi / 2) ** 0.6
bessel_zero = jn_zeros(0, 1)[0]


def mean_swept_volume(radius, Dt):
    return (4 * pi * radius**3 / 3 + 4 * pi * radius * Dt
            + 8 * radius**2 * np.sqrt(pi * Dt))


def log_ball_survival(R, Dt):
    """Log probability that a path from the centre stays inside radius R."""
    x = pi**2 * Dt / R**2
    n = np.arange(1, 16)
    return -x + np.log(2 * np.sum((-1.0) ** (n + 1) * np.exp(-(n**2 - 1) * x)))


def empty_ball_bound(rho, a, Dt):
    """Smallest exponent from the empty-ball bound, and its radius."""
    scale = (pi * Dt / (2 * rho)) ** 0.2

    def cost(y):
        R = y * scale
        return 4 * pi * rho * (R + a) ** 3 / 3 - log_ball_survival(R, Dt)
    best = minimize_scalar(cost, bounds=(0.3, 2.0), method="bounded",
                           options={"xatol": 1e-9})
    return best.fun, best.x * scale


def least_cost(volume_factor, power, decay_factor):
    """Numerical minimum of volume_factor*R**power + decay_factor/R**2."""
    def cost(log_R):
        return (volume_factor * np.exp(power * log_R)
                + decay_factor * np.exp(-2 * log_R))
    return minimize_scalar(cost, bounds=(-5, 20), method="bounded",
                           options={"xatol": 1e-10}).fun


# --- Trap average against path average, on a small periodic lattice ---------
free_probability, small_steps = 0.6, 6
hop = np.zeros((8, 8))
for site in range(8):
    for bit in (1, 2, 4):
        hop[site, site ^ bit] = 1 / 3
trap_average = spectral_bound = 0.0
for free in itertools.product((0, 1), repeat=8):
    free = np.array(free)
    weight = np.prod(np.where(free, free_probability, 1 - free_probability))
    restricted = hop * np.outer(free, free)
    survivors = np.linalg.matrix_power(restricted, small_steps) @ free
    trap_average += weight * (free @ survivors) / 8
    spectral_bound += weight * np.linalg.eigvalsh(restricted)[-1] ** small_steps
path_average = 0.0
for bits in itertools.product((1, 2, 4), repeat=small_steps):
    site, seen = 0, {0}
    for bit in bits:
        site ^= bit
        seen.add(site)
    path_average += free_probability ** len(seen) / 3**small_steps
assert abs(trap_average / path_average - 1) < 1e-11
assert trap_average <= spectral_bound

# --- Survival in a ball, from discretized radial diffusion ------------------
n_radial = 1000
h = 1 / n_radial
r = h * np.arange(1, n_radial)
values, vectors = eigh_tridiagonal(np.full(n_radial - 1, 2 / h**2),
                                   np.full(n_radial - 2, -1 / h**2))
radial = vectors @ (np.exp(-0.1 * values) * (vectors.T @ r))
ball_numeric = radial[0] / r[0]
ball_formula = np.exp(log_ball_survival(1.0, 0.1))
assert abs(values[0] / pi**2 - 1) < 1e-4
assert abs(ball_numeric / ball_formula - 1) < 1e-3

# --- Mean swept volume, from discretized diffusion outside a sphere ---------
n_out, h = 1250, 0.02
diagonal = np.full(n_out, 2 / h**2)
diagonal[-1] = 1 / h**2
values, vectors = eigh_tridiagonal(diagonal, np.full(n_out - 1, -1 / h**2))
unhit = vectors @ (np.exp(-4.0 * values) * (vectors.T @ np.ones(n_out)))
r = 1 + h * np.arange(n_out + 1)
integrand = 4 * pi * r * np.r_[1.0, 1 - unhit]
swept_numeric = 4 * pi / 3 + h * (integrand.sum()
                                  - 0.5 * (integrand[0] + integrand[-1]))
swept_formula = mean_swept_volume(1.0, 4.0)
assert abs(swept_numeric / swept_formula - 1) < 2e-3

# --- Optimum and late-time limit of the empty-ball bound --------------------
c_numeric = least_cost(4 * pi / 3, 3, pi**2)
assert abs(c_numeric / c3 - 1) < 1e-8
late_bound = empty_ball_bound(0.05, 0.5, 1e15)[0]
assert abs(late_bound / (c3 * 0.05**0.4 * 1e15**0.6) - 1) < 1e-3


def lowest_eigenvalue(free, reflecting):
    """Lowest lattice eigenvalue; sites that are not free absorb.
    Outer faces of the array reflect if reflecting, and absorb otherwise."""
    ids = np.full(free.shape, -1)
    ids[free] = np.arange(free.sum())
    degree = np.full(free.shape, 6.0)
    rows, cols = [], []
    for axis in range(3):
        moved = np.moveaxis(ids, axis, 0)
        first, second = moved[:-1].ravel(), moved[1:].ravel()
        good = (first >= 0) & (second >= 0)
        rows += [first[good], second[good]]
        cols += [second[good], first[good]]
        if reflecting:
            view = np.moveaxis(degree, axis, 0)
            view[0] -= 1
            view[-1] -= 1
    rows, cols = np.concatenate(rows), np.concatenate(cols)
    size = int(free.sum())
    links = coo_matrix((np.ones(len(rows)), (rows, cols)), shape=(size, size))
    matrix = (diags(degree[free]) - links).tocsc()
    return eigsh(matrix, k=1, sigma=-0.01, which="LM", v0=np.ones(size),
                 return_eigenvectors=False)[0]


# --- Closed-cell inequality: all traps clustered in one quarter of a cell ---
cell_side, sub_side, fraction = 12, 3, 0.25
free = np.ones((cell_side,) * 3, bool)
free[0:3:3, 0::3, 0::3] = False
cell_gap = 2 - 2 * np.cos(pi / cell_side)
sub_gap = 2 - 2 * np.cos(pi / sub_side)
kappa = sub_gap / (1 + sub_side**3)
cell_bound = 1 / (2 / (fraction * kappa) + (2 / fraction + 1) / cell_gap)
cell_numeric = lowest_eigenvalue(free, True)
one_trap = np.ones((sub_side,) * 3, bool)
one_trap[0, 0, 0] = False
assert lowest_eigenvalue(one_trap, True) >= kappa
assert cell_numeric >= cell_bound

# --- Probability that few subcells are occupied ------------------------------
m_sub, delta, mean_traps = 200, 0.05, 1.0
entropy = -delta * np.log(delta) - (1 - delta) * np.log(1 - delta)
log_open = binom.logcdf(int(round(delta * m_sub)), m_sub, 1 - np.exp(-mean_traps))
assert np.isfinite(log_open)
assert log_open <= m_sub * (entropy - (1 - delta) * mean_traps)

# --- Torus correction, on slabs and tubes that wrap around a unit torus -----
def ball_eigenvalue(volume):
    return pi**2 * (4 * pi / (3 * volume)) ** (2 / 3)


width = np.linspace(0.02, 1.0, 400)
assert np.all(pi**2 / width**2 >= ball_eigenvalue(width) - 3 * pi**2)
tube = width / 2
assert np.all(bessel_zero**2 / tube**2
              >= ball_eigenvalue(pi * tube**2) - 3 * pi**2)

# --- Free search for the best shape of given volume, started from a long box -
grid = 32
density = np.zeros((grid,) * 3)
density[4:28, 12:20, 12:20] = 1
box = density > 0
n_sites = int(box.sum())
k = 2 * pi * np.fft.fftfreq(grid)
k_half = 2 * pi * np.fft.rfftfreq(grid)
k2 = k[:, None, None]**2 + k[None, :, None]**2 + k_half[None, None, :]**2
heat = np.exp(-2.0 * k2)
for _ in range(300):
    density = np.fft.irfftn(np.fft.rfftn(density) * heat, s=density.shape,
                            axes=(0, 1, 2))
    cut = np.partition(density.ravel(), -n_sites)[-n_sites]
    density = np.where(density >= cut, density, 0)
    density /= np.linalg.norm(density)
shape = density > 0
points = np.argwhere(shape)
shape_radius = (3 * len(points) / (4 * pi)) ** (1 / 3)
gyration = np.mean(np.sum((points - points.mean(0)) ** 2, axis=1)) + 0.25
roundness = gyration / (0.6 * shape_radius**2)
box_eigenvalue = lowest_eigenvalue(box, False)
shape_eigenvalue = lowest_eigenvalue(shape, False)
assert abs(roundness - 1) < 0.02
assert shape_eigenvalue < box_eigenvalue
assert shape_radius < pi / np.sqrt(shape_eigenvalue) < shape_radius + 1


# --- Direct survival of a 3D lattice walk by population sampling ------------
def population_walk(nu, steps, walkers=20000, side=16):
    """Log mean of exp(-nu*new sites), for each number of steps.
    The starting site is known to be free. Also returns mean new sites."""
    visited = np.zeros((walkers, side**3), bool)
    visited[:, 0] = True
    position = np.zeros((walkers, 3), np.int64)
    label = np.arange(walkers)
    log_weight, log_norm = np.zeros(walkers), 0.0
    history = [0.0]
    for _ in range(steps):
        axis = rng.integers(3, size=walkers)
        sign = 2 * rng.integers(2, size=walkers) - 1
        position[label, axis] = (position[label, axis] + sign) % side
        flat = (position[:, 0] * side + position[:, 1]) * side + position[:, 2]
        log_weight -= nu * ~visited[label, flat]
        visited[label, flat] = True
        weight = np.exp(log_weight)
        history.append(log_norm + np.log(weight.mean()))
        if weight.sum()**2 / (weight @ weight) < walkers / 2:
            log_norm += np.log(weight.mean())
            ladder = np.cumsum(weight) / weight.sum()
            picks = np.searchsorted(ladder, (label + rng.random()) / walkers)
            counts = np.bincount(np.minimum(picks, walkers - 1),
                                 minlength=walkers)
            dead = np.flatnonzero(counts == 0)
            source = np.repeat(label, np.maximum(counts - 1, 0))
            visited[dead] = visited[source]
            position[dead] = position[source]
            log_weight[:] = 0
    return np.array(history), visited.sum(axis=1).mean() - 1


nu, walk_steps = 1.0, 400
log_S, _ = population_walk(nu, walk_steps)
_, free_range = population_walk(0.0, walk_steps, walkers=4000)

# Short walks are enumerated completely.
codes = np.arange(6**6)
digits = (codes[:, None] // 6 ** np.arange(6)) % 6
moves = np.array([1, -1, 100, -100, 10000, -10000])[digits]
track = np.concatenate([np.zeros((6**6, 1), int), np.cumsum(moves, 1)], axis=1)
track.sort(axis=1)
new_sites = np.sum(np.diff(track, axis=1) != 0, axis=1)
exact_short = np.log(np.mean(np.exp(-nu * new_sites)))
assert abs(log_S[6] - exact_short) < 0.05


def log_box_bound(side, steps):
    chain = np.eye(side, k=1) + np.eye(side, k=-1)
    one = np.eye(side)
    move = (np.kron(np.kron(chain, one), one) + np.kron(np.kron(one, chain), one)
            + np.kron(np.kron(one, one), chain)) / 6
    stay = np.linalg.matrix_power(move, steps) @ np.ones(side**3)
    return -nu * (side**3 - 1) + np.log(stay[(side // 2) * (1 + side + side**2)])


box_bound = max(log_box_bound(side, walk_steps) for side in (3, 4, 5))
early_slope = np.log(log_S[20] / log_S[10]) / np.log(2)
late_slope = np.log(log_S[400] / log_S[200]) / np.log(2)
assert log_S[400] > box_bound
assert -log_S[400] < nu * free_range
assert 0.52 < late_slope < 0.80
assert late_slope < early_slope

# --- Worked example: rough values for a chemically amplified resist ---------
D, a, rho = 2.0, 0.5, 0.05            # nm^2/s, nm, nm^-3
bake, temperature, film = 60.0, 373.0, 40.0   # s, K, nm
Dt = D * bake
jensen_bake = rho * mean_swept_volume(a, Dt)
ball_bake, R_bake = empty_ball_bound(rho, a, Dt)


def bound_gap(log_t):
    x = D * np.exp(log_t)
    return empty_ball_bound(rho, a, x)[0] - rho * mean_swept_volume(a, x)


t_cross = np.exp(brentq(bound_gap, np.log(10), np.log(1e5)))
cross_exponent, R_cross = empty_ball_bound(rho, a, D * t_cross)

# Swept volumes of simulated paths, for the spread that Jensen's bound ignores.
voxel, path_steps, n_paths = 0.125, 20000, 40
reach = int(round(a / voxel))
cube = np.array(list(itertools.product(range(-reach, reach + 1), repeat=3)))
cube = cube[np.sum(cube**2, axis=1) <= (a / voxel) ** 2]
volumes = []
for _ in range(n_paths):
    jumps = rng.normal(0, np.sqrt(2 * Dt / path_steps), (path_steps, 3))
    cells = np.rint(np.cumsum(jumps, axis=0) / voxel).astype(np.int64)
    cells += reach - cells.min(axis=0)
    dims = cells.max(axis=0) + reach + 1
    stride = np.array([dims[1] * dims[2], dims[2], 1])
    centres = np.unique(cells @ stride)
    marked = np.zeros(int(np.prod(dims)), bool)
    marked[np.add.outer(centres, cube @ stride).ravel()] = True
    volumes.append(np.count_nonzero(marked) * voxel**3)
volumes = np.array(volumes)
mean_ratio = volumes.mean() / mean_swept_volume(a, Dt)
# Finite path steps miss part of the swept region, hence the wide lower limit.
assert 0.75 < mean_ratio < 1.06
spread_correction = 0.5 * rho**2 * volumes.var(ddof=1)

# Sizes of neglected effects.
D_trap = 0.01 * D
moving_total = rho * mean_swept_volume(R_cross + a, D_trap * t_cross)
moving_extra = moving_total - rho * 4 * pi * (R_cross + a)**3 / 3
acid_density = 0.005
depleted_exponent = (rho - acid_density) * mean_swept_volume(a, Dt)
kT = constants.k * temperature / constants.e
attempt = 1e12
energy_once = kT * np.log(attempt * t_cross)
energy_tail = energy_once + kT * cross_exponent
surface_factor = least_cost(2 * pi / 3, 3, pi**2) / c_numeric


def film_gap(log_t):
    x = D * np.exp(log_t)
    tube_cost = least_cost(pi * film * rho, 2, bessel_zero**2 * x)
    return tube_cost - least_cost(2 * pi * rho / 3, 3, pi**2 * x)


t_film = np.exp(brentq(film_gap, np.log(10), np.log(1e12)))

print(f"c3, formula / numerical minimum: {c3:.5f} / {c_numeric:.5f}")
print(f"small lattice, trap / path average: {trap_average:.6f} / {path_average:.6f}")
print(f"small lattice, spectral upper bound: {spectral_bound:.6f}")
print(f"ball survival R=1 Dt=0.1, grid / series: {ball_numeric:.5f} / {ball_formula:.5f}")
print(f"swept volume a=1 Dt=4, grid / formula: {swept_numeric:.3f} / {swept_formula:.3f}")
print(f"closed cell eigenvalue / lower bound: {cell_numeric:.5f} / {cell_bound:.5f}")
print(f"shape search, gyration relative to ball: {roundness:.4f}")
print(f"eigenvalue, long box / found shape: {box_eigenvalue:.4f} / {shape_eigenvalue:.4f}")
print(f"lattice walk, 6 steps, -ln S sampled / exact: {-log_S[6]:.3f} / {-exact_short:.3f}")
for n in (10, 20, 100, 200, 400):
    print(f"lattice walk, {n} steps, -ln S: {-log_S[n]:.2f}")
print(f"lattice 400 steps, box bound on -ln S: {-box_bound:.2f}")
print(f"lattice 400 steps, Jensen bound on -ln S: {nu * free_range:.2f}")
print(f"lattice log-log slope, steps 10-20: {early_slope:.3f}")
print(f"lattice log-log slope, steps 200-400: {late_slope:.3f}")
print(f"example D: {D:.1f} nm^2/s; capture radius: {a:.2f} nm")
print(f"example trap density: {rho:.3f} nm^-3; film: {film:.0f} nm")
print(f"example bake: {bake:.0f} s at {temperature:.0f} K")
print(f"rms displacement in bake: {np.sqrt(6 * Dt):.2f} nm")
print(f"Smoluchowski steady rate: {4 * pi * D * a * rho:.4f} 1/s")
print(f"bake, Jensen bound on -ln S: {jensen_bake:.2f}")
print(f"bake, empty-ball bound on -ln S: {ball_bake:.2f}")
print(f"bake, best empty-ball radius: {R_bake:.2f} nm")
print(f"bake, c3 asymptote for -ln S: {c3 * rho**0.4 * Dt**0.6:.2f}")
print(f"simulated / formula mean swept volume: {mean_ratio:.3f}")
print(f"second-cumulant reduction of -ln S in bake: {spread_correction:.2f}")
print(f"time at which the two bounds cross in unbounded space: {t_cross:.1f} s")
print(f"at crossing, -ln S bound: {cross_exponent:.1f}")
print(f"at crossing, log10 of S bound: {-cross_exponent / np.log(10):.1f}")
print(f"at crossing, empty-ball radius: {R_cross:.2f} nm")
for time in (1e3, 1e5, 1e7, 1e9):
    ratio = empty_ball_bound(rho, a, D * time)[0] / (c3 * rho**0.4 * (D * time)**0.6)
    print(f"t = {time:.0e} s, empty-ball exponent / asymptote: {ratio:.4f}")
print(f"trap diffusion taken for estimate: {D_trap:.3f} nm^2/s")
print(f"exponent that trap motion adds to the empty-ball bound at crossing, radius kept fixed: {moving_extra:.1f}")
print(f"acid density taken for trap consumption: {acid_density:.3f} nm^-3")
print(f"bake Jensen exponent if each acid uses one trap: {depleted_exponent:.2f}")
print(f"thermal energy: {kT:.5f} eV; attempt rate taken: {attempt:.0e} 1/s")
print(f"binding energy for one release by crossing: {energy_once:.2f} eV")
print(f"binding energy for release below tail: {energy_tail:.2f} eV")
print(f"exponent factor at a reflecting film surface: {surface_factor:.4f}")
print(f"time at which a film-spanning tube wins: {t_film:.3e} s")
print("tests ok")
```

Printed output:

```
c3, formula / numerical minimum: 13.73095 / 13.73095
small lattice, trap / path average: 0.098901 / 0.098901
small lattice, spectral upper bound: 0.128976
ball survival R=1 Dt=0.1, grid / series: 0.70710 / 0.70710
swept volume a=1 Dt=4, grid / formula: 82.814 / 82.814
closed cell eigenvalue / lower bound: 0.01348 / 0.00281
shape search, gyration relative to ball: 1.0081
eigenvalue, long box / found shape: 0.2570 / 0.1755
lattice walk, 6 steps, -ln S sampled / exact: 4.510 / 4.513
lattice walk, 10 steps, -ln S: 7.02
lattice walk, 20 steps, -ln S: 12.63
lattice walk, 100 steps, -ln S: 45.76
lattice walk, 200 steps, -ln S: 75.99
lattice walk, 400 steps, -ln S: 123.70
lattice 400 steps, box bound on -ln S: 147.30
lattice 400 steps, Jensen bound on -ln S: 271.48
lattice log-log slope, steps 10-20: 0.848
lattice log-log slope, steps 200-400: 0.703
example D: 2.0 nm^2/s; capture radius: 0.50 nm
example trap density: 0.050 nm^-3; film: 40 nm
example bake: 60 s at 373 K
rms displacement in bake: 26.83 nm
Smoluchowski steady rate: 0.6283 1/s
bake, Jensen bound on -ln S: 39.67
bake, empty-ball bound on -ln S: 81.53
bake, best empty-ball radius: 5.00 nm
bake, c3 asymptote for -ln S: 73.25
simulated / formula mean swept volume: 0.866
second-cumulant reduction of -ln S in bake: 1.91
time at which the two bounds cross in unbounded space: 363.9 s
at crossing, -ln S bound: 233.5
at crossing, log10 of S bound: -101.4
at crossing, empty-ball radius: 7.25 nm
t = 1e+03 s, empty-ball exponent / asymptote: 1.0663
t = 1e+05 s, empty-ball exponent / asymptote: 1.0264
t = 1e+07 s, empty-ball exponent / asymptote: 1.0105
t = 1e+09 s, empty-ball exponent / asymptote: 1.0042
trap diffusion taken for estimate: 0.020 nm^2/s
exponent that trap motion adds to the empty-ball bound at crossing, radius kept fixed: 150.3
acid density taken for trap consumption: 0.005 nm^-3
bake Jensen exponent if each acid uses one trap: 35.70
thermal energy: 0.03214 eV; attempt rate taken: 1e+12 1/s
binding energy for one release by crossing: 1.08 eV
binding energy for release below tail: 8.58 eV
exponent factor at a reflecting film surface: 0.7579
time at which a film-spanning tube wins: 3.485e+05 s
tests ok
```
